**Setting.** A silicon oxynitride film has the composition Si$_2$N$_2$O. Every Si atom has four bonds, every N three and every O two, and bonds join Si only to N or O. A silicon-centred tetrahedron is written SiN$_n$O$_{4-n}$, with $n=0,\dots,4$. Cut each bond in thought into a silicon end and an anion end. *Random bonding* means that all pairings of silicon ends with anion ends are equally likely. The model describes connectivity; bond angles and strain do not enter.

## Part (a)

**Question.** Find the probability $p$ that a given silicon bond ends on nitrogen. Explain why the nitrogen fraction among the anions is not the right quantity.

**Answer.** One formula unit has $2\times4=8$ silicon ends. They are matched by $2\times3=6$ nitrogen ends and $1\times2=2$ oxygen ends, so no end is left over. A given silicon end is equally likely to meet any of the eight anion ends, hence

$$p=\frac{6}{6+2}=\frac34 .$$

Nitrogen makes up $2/3$ of the anion atoms, but each N offers three ends and each O two, so nitrogen is met more often than its atomic share suggests. Using $2/3$ would give an average of $4\times 2/3=8/3$ nitrogen neighbours per Si. The bond count demands $6/2=3$.

## Part (b)

**Question.** Derive the distribution of $n$ for a network of $S$ silicon atoms, take the limit of large $S$, and find the mean and variance of $n$ in that limit.

**Answer.** The network has $4S$ anion ends. There are $S$ nitrogen atoms with $3S$ ends, and $S/2$ oxygen atoms with $S$ ends. The four ends that meet a chosen Si form a random set of four out of $4S$, each set being equally likely. The sets with $n$ nitrogen ends number $\binom{3S}{n}\binom{S}{4-n}$, so

$$P_S(n)=\frac{\binom{3S}{n}\binom{S}{4-n}}{\binom{4S}{4}} .$$

For large $S$ and fixed $k$, the ratio of $\binom{aS}{k}$ to $(aS)^k/k!$ tends to 1, because each of the $k$ factors in the numerator differs from $aS$ by less than $k$. Therefore

$$P_S(n)\to\frac{(3S)^n}{n!}\,\frac{S^{4-n}}{(4-n)!}\,\frac{4!}{(4S)^4}
=\binom4n\frac{3^n}{4^4}.$$

The powers of $S$ cancel. Since $3^n/4^4=(3/4)^n(1/4)^{4-n}$, this is the binomial law

$$P(n)=\binom4n p^n(1-p)^{4-n},\qquad p=\tfrac34 .$$

| Tetrahedron | Parts in 256 | Share (%) |
|---|---|---|
| SiO$_4$ | 1 | 0.39 |
| SiNO$_3$ | 12 | 4.69 |
| SiN$_2$O$_2$ | 54 | 21.09 |
| SiN$_3$O | 108 | 42.19 |
| SiN$_4$ | 81 | 31.64 |

For the moments, write $n$ as the sum of four independent variables, each equal to 1 with probability $p$ and to 0 otherwise. Each has mean $p$. Its square equals itself, so its variance is $p-p^2$. Adding four of them gives

$$\langle n\rangle=4p=3,\qquad \langle (n-3)^2\rangle=4p(1-p)=\tfrac34 .$$

A random pairing of the bond ends of one million Si atoms gave 0.39, 4.67, 21.12, 42.19 and 31.63 % in the order of the table.

Random pairing can join one anion twice to the same Si. For two given ends of one anion the chance is $3/(4S-1)$, since three of the remaining $4S-1$ silicon ends belong to that Si. The number of anions grows as $S$, so the expected number of such double links stays finite while the network grows, and their share vanishes. The finite size itself matters little: for $S=1000$ the SiN$_3$O share is 0.02 percentage points above its limit.

## Part (c)

**Question.** In the crystal all Si atoms have the same kind of tetrahedron. Find it from the composition, show that a network of this kind can exist, and contrast it with the random network.

**Answer.** The mean of $n$ is the number of nitrogen ends divided by the number of Si atoms. It equals 3 however the bonds are arranged. If $n$ is the same at every Si, it must equal its mean, so every tetrahedron is SiN$_3$O.

Such a network can be built from honeycomb sheets in which Si and N alternate. Each Si then meets three N and each N three Si, which uses all nitrogen bonds. The fourth bond of each Si points up or down, in equal numbers, and leads through an O atom to a Si of the next sheet. Each O joins two Si. Crystalline Si$_2$N$_2$O has this pattern of SiN sheets linked by oxygen.

The two solids have the same composition and the same mean $n=3$. They differ in the spread: the variance is 0 in the crystal and $3/4$ in the random network, where 57.8 % of the Si atoms have a tetrahedron that the crystal does not contain. When an ordered network of 1000 Si atoms was scrambled by random exchange of bond ends, with double links forbidden, its SiN$_3$O share fell from 100 % to 42.4 %, close to the random value.

This bears on what a site-averaged property can reveal. Suppose that a property is the average over Si sites of $A+B(n-3)+C(n-3)^2$. The linear term averages to zero in both solids, so the random network differs from the crystal by $\tfrac34C$. Within this form, a property linear in $n$ cannot tell them apart.

## Part (d)

**Question.** Let the ratio $r=\mathrm{N/O}$ vary while all bonds remain satisfied. For which $r$ does random bonding give the largest share of SiN$_3$O?

**Answer.** For each O atom there are $r$ nitrogen atoms, hence $3r$ nitrogen ends and 2 oxygen ends:

$$p(r)=\frac{3r}{3r+2}.$$

The silicon content follows from the condition that silicon ends equal anion ends. The share and its derivative are

$$P(3)=4p^3(1-p)=4p^3-4p^4,\qquad
\frac{dP(3)}{dp}=12p^2-16p^3=4p^2(3-4p).$$

The derivative is positive for $0<p<3/4$ and negative above, so the maximum lies at $p=3/4$. Then $4\times3r=3(3r+2)$, which gives $3r=6$ and $r=2$. This is the composition Si$_2$N$_2$O itself. Even at this best composition, random bonding puts only 42 % of the Si atoms in the crystal's environment.

Because the derivative vanishes there, a small error in composition changes this share only in second order. At $r=1.8$ and $2.2$ it is 42.01 % and 42.05 %. The SiN$_4$ share has no such protection and moves from 28.4 % to 34.7 %. In the limits $r\to0$ and $r\to\infty$, $p$ tends to 0 and 1, and the network consists of SiO$_4$ or SiN$_4$ alone.

## Part (e)

**Question.** Does random bonding at $r=2$ produce silica-like regions of linked SiO$_4$ tetrahedra?

**Answer.** Follow an oxygen bridge from an SiO$_4$ unit to the Si at its far end. One bond of that Si is already known to end on O. It is the centre of an SiO$_4$ unit if its other three bonds do so too, which in a large network has probability $(1/4)^3=1/64$, or 1.56 %. The original unit has four such neighbours, independent in this limit, so the probability that at least one is SiO$_4$ is

$$1-\left(\frac{63}{64}\right)^4=6.1\,\% .$$

The million-atom network gave 6.3 %, from about 3900 SiO$_4$ units. An SiO$_4$ unit has on average $4/64$ neighbours of its own kind. Each of these has three onward bridges and so $3/64$ further ones on average. Both numbers are far below one, so chains of SiO$_4$ die out quickly. Extended silica regions in a film of this composition would therefore be evidence against random bonding.

## Part (f)

**Question.** Let a tetrahedron have the energy $w(n-3)^2$, and let the network be in equilibrium at temperature $T$. Find the new distribution and its limits. Evaluate it for $w=\pm0.05$ eV and $T=1073$ K.

**Answer.** Let $P(n)$ be the fraction of Si atoms with $n$ nitrogen neighbours. The choice of which atoms have which $n$ contributes $-\sum_n P\ln P$ per Si to the logarithm of the number of arrangements, for large $S$. The choice of which of the four bonds carry nitrogen contributes $\sum_n P\ln\binom4n$. Labelling the individual anion ends gives a factor that is the same for all distributions. The most probable distribution maximizes

$$\sum_n P(n)\left[-\ln P(n)+\ln\binom4n-\frac{w(n-3)^2}{kT}+\lambda n+\mu\right],$$

where $\lambda$ and $\mu$ enforce $\sum_n nP=3$ and $\sum_n P=1$. Setting the derivative with respect to $P(n)$ to zero gives

$$-\ln P(n)-1+\ln\binom4n-\frac{w(n-3)^2}{kT}+\lambda n+\mu=0 .$$

With $z=e^\lambda$ this becomes

$$P(n)\propto\binom4n z^n e^{-w(n-3)^2/kT}.$$

For $w=0$ the sum of the weights is $(1+z)^4$ and the mean is $4z/(1+z)$. Setting it to 3 gives $z=3$ and restores the result of part (b). For $w/kT\to+\infty$ all Si atoms take $n=3$, as in the crystal. For $w/kT\to-\infty$ the variance becomes as large as the fixed mean permits. Only $n=0$ and $n=4$ survive, with shares $1/4$ and $3/4$.

The reaction 2 SiN$_3$O → SiN$_4$ + SiN$_2$O$_2$ costs $w+w=2w$. In the corresponding ratio of shares $z$ cancels:

$$\frac{P(4)P(2)}{P(3)^2}=\frac{1\times6}{4^2}\,e^{-2w/kT}.$$

Here $kT=0.0925$ eV and $w/kT=\pm0.541$. Solving for $z$ numerically gives these shares in percent:

| Tetrahedron | $w=+0.05$ eV | $w=-0.05$ eV |
|---|---|---|
| SiO$_4$ | 0.01 | 6.5 |
| SiNO$_3$ | 1.0 | 8.6 |
| SiN$_2$O$_2$ | 19.6 | 12.4 |
| SiN$_3$O | 57.8 | 23.4 |
| SiN$_4$ | 21.6 | 49.1 |

For positive $w$ the ratio is $0.216\times0.196/0.578^2=0.127$, in agreement with $0.375\,e^{-1.082}=0.127$. Bond exchange at this temperature in the 1000-atom network gave SiN$_3$O shares of 57.9 % and 23.6 % for the two signs. An energy of about half $kT$ thus changes the distribution strongly. The value of $w$ is a trial parameter, not a property computed for the material.

## Part (g)

**Question.** Hydrogen enters the network by the insertion of H$_2$ into randomly chosen Si–N bonds, which leaves Si–H and N–H. For a hydrogen atomic fraction $f=0.03$ and otherwise random bonding, find the share of intact SiN$_3$O tetrahedra.

**Answer.** Let $h$ molecules be inserted per formula unit of five atoms. Then

$$f=\frac{2h}{5+2h}\quad\Rightarrow\quad 2h(1-f)=5f\quad\Rightarrow\quad h=\frac{5f}{2(1-f)} .$$

Each insertion turns one of the eight silicon ends from N to H, so the share of silicon bonds that end on H is

$$q=\frac h8=\frac{5f}{16(1-f)}=\frac{0.15}{15.52}=0.97\,\% .$$

A silicon bond now ends on N with probability $3/4-q$, on O with $1/4$ and on H with $q$. An intact SiN$_3$O unit needs three N and one O, and the O can sit on any of four bonds:

$$4\left(\tfrac34-q\right)^3\tfrac14=\left(\tfrac34-q\right)^3=40.6\,\% .$$

The share of Si atoms with at least one H is $1-(1-q)^4=3.8\,\%$.

## Part (h)

**Question.** Find the number of each tetrahedron per nm² in a 10 nm film of density 2.8 g/cm³, using the distribution of part (b). What do the results say about selective wet etching?

**Answer.** The molar mass is 100.18 g/mol, with two Si atoms per formula unit. The silicon density is

$$\frac{2\times2.8\ \mathrm{g/cm^3}\times N_A}{100.18\ \mathrm{g/mol}}=3.37\times10^{22}\ \mathrm{cm^{-3}}=33.7\ \mathrm{nm^{-3}} .$$

A 10 nm film has 337 Si atoms per nm² of its area. Multiplication by the shares gives about 142 SiN$_3$O, 107 SiN$_4$, 71 SiN$_2$O$_2$, 16 SiNO$_3$ and 1.3 SiO$_4$ per nm². With the crystal's arrangement at the same density and thickness, all 337 would be SiN$_3$O.

The hydrogen content and the temperature of 1073 K are rough values for a film grown by thermal chemical vapour deposition. The density is close to that of the crystal; in a less dense film of the same thickness all areal counts fall in proportion. Plasma-deposited films usually hold more hydrogen, and silicon-rich films also contain Si–Si bonds, which this model excludes. For the trial energies, bond preference moves the SiN$_3$O share from 42 % to 58 % or 23 %, against a loss of 1.6 percentage points for 3 at.% hydrogen inserted as in part (g). Which effect is larger in a real film depends on the unknown $w$: at 1073 K the two are equal in size at $|w|\approx0.005$ eV. A film that does not reach equilibrium during growth need not follow part (f) at its deposition temperature.

Hot phosphoric acid generally removes silicon nitride faster than silicon dioxide, and dilute hydrofluoric acid generally does the reverse. The tetrahedron counts show which local sites a random film offers to either etchant. They do not give a selectivity, which also depends on the reaction rates at those sites, on density, hydrogen and the state of the surface. The numerical output gives the shares and areal counts to more digits.

## Numbers as computed

```
Share of Si bonds ending on N: 0.7500
Random network: share (percent), parts in 256, sampled (percent)
  SiO4    n=0: 0.39, 1, 0.39
  SiNO3   n=1: 4.69, 12, 4.67
  SiN2O2  n=2: 21.09, 54, 21.12
  SiN3O   n=3: 42.19, 108, 42.19
  SiN4    n=4: 31.64, 81, 31.63
Mean n: 3.000; variance of n: 0.750
Ordered network, SiN3O share: 100.0 percent
Random network, not SiN3O: 57.81 percent
Ordered network after scrambling, SiN3O: 42.4 percent
Wrong p = 2/3: SiN3O 39.51 percent, mean n 2.667
N/O ratio with largest SiN3O share: 2.000
SiO4 at far end of an O bridge: 1.56 percent
SiO4 with an SiO4 neighbour: 6.11 percent (sampled 6.3)
Film: thickness 10 nm, density 2.8 g/cm3
Molar mass of Si2N2O: 100.183 g/mol
Si density: 33.66 per nm3 = 3.366e+22 per cm3
Si in film: 336.6 per nm2
  SiO4    in film: 1.31 per nm2
  SiNO3   in film: 15.78 per nm2
  SiN2O2  in film: 71.01 per nm2
  SiN3O   in film: 142.01 per nm2
  SiN4    in film: 106.51 per nm2
Temperature: 1073 K; kT: 0.0925 eV
Trial preference w: 0.05 eV; w/kT: 0.541
Shares with w > 0 and with w < 0 (percent)
  SiO4   : 0.01, 6.54
  SiNO3  : 1.00, 8.55
  SiN2O2 : 19.61, 12.37
  SiN3O  : 57.75, 23.43
  SiN4   : 21.63, 49.10
SiN3O from bond exchange, w > 0 and w < 0: 57.9, 23.6 percent
Hydrogen: 3 at.%; Si bonds on H: 0.966 percent
Si with at least one H: 3.81 percent
Intact SiN3O with hydrogen: 40.58 percent
N/O = 1.8: p = 0.7297, SiN3O 42.01, SiN4 28.36, SiO4 0.53 percent
N/O = 2.2: p = 0.7674, SiN3O 42.05, SiN4 34.69, SiO4 0.29 percent
SiN3O shift for a 1000-Si sample: 0.0211 percentage points
```
